**Zero binding with reduced mobility: a vacancy on a periodic chain**

The program tests \(D/D_0=N/(N-1+e^{\Delta/kT})\) for a vacancy on a chain with equal site energies and one saddle per \(N\) sites raised by \(\Delta\). Here \(D\) and \(D_0\) are the doped and host diffusivities, and \(kT\) is the thermal energy. It asserts agreement between the closed formulas and density-wave eigenvalues, stationary drift in a field, and early and late mean-square displacements. It also asserts that a site lowered by \(\Delta\), with saddles fixed, gives the same diffusivity but a different occupancy. For \(N=10\), \(\Delta=0.30\) eV and 873 K, the output shows \(D/D_0=0.159\) while every site keeps occupancy 0.100. A three-dimensional fluorite network, whose solver is tested on a layered case with a known answer, gives 0.822 at nearly the same fraction of slow hops. The remaining lines size residual binding, Coulomb attraction, a changed prefactor, site blocking, field nonlinearity and tunnelling.

## Numerical verification

```python
"""Vacancy on a periodic chain: equal site energies, one raised saddle.
Result under test: D/D0 = N / (N - 1 + exp(Delta/kT)), although binding is zero.
N: sites per period; Delta: rise of one saddle (eV); kT: thermal energy (eV).
D0 = a^2 w0: host diffusivity; a: site spacing; w0: host hop rate per direction.
Site and saddle energies are measured from the host site and host saddle.
Rates inside the functions are in units of w0, lengths in units of a.
"""
import numpy as np
from scipy import constants as const

kB = const.k / const.e
rng = np.random.default_rng(7)


def chain_formula(site, saddle, kT):
    """Closed form of D/D0 for any periodic site and saddle energies."""
    n = len(site)
    return n**2 / (np.exp(-site / kT).sum() * np.exp(saddle / kT).sum())


def generator(site, saddle, kT, wave=0.0, force=0.0):
    """Master-equation matrix; saddle i lies between sites i and i+1."""
    n = len(site)
    G = np.zeros((n, n), dtype=complex)
    for i in range(n):
        j = (i + 1) % n
        forward = np.exp(-(saddle[i] - site[i]) / kT + force / 2)
        backward = np.exp(-(saddle[i] - site[j]) / kT - force / 2)
        G[j, i] += forward * np.exp(-1j * wave)
        G[i, i] -= forward
        G[i, j] += backward * np.exp(1j * wave)
        G[j, j] -= backward
    return G


def bloch_diffusivity(site, saddle, kT):
    """D/D0 from the slowest decay rate of a long density wave."""
    wave = 2e-3 / len(site)
    decay = np.linalg.eigvals(generator(site, saddle, kT, wave)).real.max()
    return -decay / wave**2


def stationary(site, saddle, kT, force=0.0):
    """Stationary occupancy and drift velocity in units of a*w0."""
    n = len(site)
    M = generator(site, saddle, kT, force=force).real
    M[-1] = 1.0
    p = np.linalg.solve(M, np.eye(n)[-1])
    velocity = 0.0
    for i in range(n):
        j = (i + 1) % n
        velocity += p[i] * np.exp(-(saddle[i] - site[i]) / kT + force / 2)
        velocity -= p[j] * np.exp(-(saddle[i] - site[j]) / kT - force / 2)
    return p, velocity


def network_diffusivity(w):
    """D/D0 along x, y, z on a periodic cubic network of hop rates w[axis]."""
    shape = w.shape[1:]
    n = int(np.prod(shape))
    index = np.arange(n).reshape(shape)
    A = np.zeros((n, n))
    sources = []
    for axis in range(3):
        i = index.ravel()
        j = np.roll(index, -1, axis).ravel()
        rate = w[axis].ravel()
        np.add.at(A, (i, i), rate)
        np.add.at(A, (j, j), rate)
        np.add.at(A, (i, j), -rate)
        np.add.at(A, (j, i), -rate)
        sources.append((w[axis] - np.roll(w[axis], 1, axis)).ravel())
    phi = np.zeros((n, 3))
    phi[1:] = np.linalg.solve(A[1:, 1:], np.array(sources).T[1:])
    result = []
    for axis in range(3):
        f = phi[:, axis].reshape(shape)
        result.append(np.mean(w[axis] * (1 + np.roll(f, -1, axis) - f)))
    return np.array(result)


# Example parameters (round values)
a, nu, Em, Delta, N, T, z = 0.27e-9, 5e12, 0.5, 0.3, 10, 873.0, 2
kT = kB * T
boost = np.exp(Delta / kT)
w0 = nu * np.exp(-Em / kT)
flat = np.zeros(N)
raised = flat.copy()
raised[3] = Delta
ratio = N / (N - 1 + boost)
D0 = a**2 * w0
D = D0 * ratio
mu0, mu = z * D0 / kT, z * D / kT

# Zero binding, yet reduced diffusion
p_raised, _ = stationary(flat, raised, kT)
assert np.allclose(p_raised, 1 / N, rtol=1e-9)
assert abs(bloch_diffusivity(flat, raised, kT) / ratio - 1) < 1e-4
assert abs(bloch_diffusivity(flat, flat, kT) - 1) < 1e-4

# General formula on random landscapes
for _ in range(5):
    s, b = rng.uniform(-0.1, 0.1, 7), rng.uniform(-0.1, 0.3, 7)
    assert abs(bloch_diffusivity(s, b, kT) / chain_formula(s, b, kT) - 1) < 1e-4

# Positions of slow hops do not matter, only their number
for _ in range(3):
    b = np.zeros(4 * N)
    b[rng.choice(4 * N, 4, replace=False)] = Delta
    assert abs(bloch_diffusivity(np.zeros(4 * N), b, kT) / ratio - 1) < 1e-3

# Drift at strong field, and mobility at weak field
for force in (0.1, 1.5, 4.0):
    b = rng.uniform(-0.1, 0.3, N)
    _, v = stationary(flat, b, kT, force)
    v_formula = 2 * N * np.sinh(force / 2) / np.exp(b / kT).sum()
    assert abs(v / v_formula - 1) < 1e-8
weak_field = 1e4
weak_force = z * weak_field * a / kT
_, v = stationary(flat, raised, kT, weak_force)
assert abs(v * a * w0 / weak_field / mu - 1) < 1e-5

# Mean square displacement: early slope and late slope
size = 40 * N + 1
bonds = np.ones(size - 1)
bonds[3::N] = 1 / boost
H = np.diag(bonds, 1) + np.diag(bonds, -1)
H -= np.diag(H.sum(axis=0))
levels, modes = np.linalg.eigh(H)
starts = np.arange(20 * N, 21 * N)
squares = (np.arange(size)[:, None] - starts[None, :])**2


def mean_square(t):
    p = (modes * np.exp(levels * t)) @ modes[starts].T
    return (p * squares).sum() / N


early = mean_square(1e-3) / 2e-3
late = (mean_square(800.0) - mean_square(400.0)) / 800.0
mean_rate = (N - 1 + 1 / boost) / N
assert abs(early / mean_rate - 1) < 5e-3
assert abs(late / ratio - 1) < 1e-3

# A trap of depth Delta gives the same diffusivity but another occupancy
trap = flat.copy()
trap[3] = -Delta
D_trap = bloch_diffusivity(trap, flat, kT)
assert abs(D_trap / bloch_diffusivity(flat, raised, kT) - 1) < 1e-4
p_trap, _ = stationary(trap, flat, kT)
assert abs(p_trap[3] - boost / (N - 1 + boost)) < 1e-9

# Apparent activation energy, half-mobility saddle, and upper limit
def excess_energy(thermal):
    g = np.exp(Delta / thermal)
    return Delta * g / (N - 1 + g)


beta, step = 1 / kT, 0.05
logs = [np.log(bloch_diffusivity(flat, raised, 1 / (beta + s)))
        for s in (-step, step)]
assert abs(-(logs[1] - logs[0]) / (2 * step) - excess_energy(kT)) < 2e-4
Delta_half = kT * np.log(N + 1)
half = flat.copy()
half[3] = Delta_half
assert abs(bloch_diffusivity(flat, half, kT) - 0.5) < 1e-4
lowered = flat.copy()
lowered[3] = -0.4
D_lowered = bloch_diffusivity(flat, lowered, kT)
assert 1 < D_lowered < N / (N - 1)

# Three dimensions: oxygen sites on a cubic net, cations in alternate cubes.
# A hop is slow if at least one of the two cations beside it is a dopant.
L = 8
layered = np.ones((3, L, L, L))
layered[0, 0] = 1 / boost
D_layered = network_diffusivity(layered)
assert abs(D_layered[0] / (L / (L - 1 + boost)) - 1) < 1e-8
assert np.allclose(D_layered[1:], 1)
cations = np.argwhere(np.indices((L, L, L)).sum(axis=0) % 2 == 0)


def fluorite(dopants, samples=20):
    values, fractions = [], []
    for _ in range(samples):
        cube = np.zeros((L, L, L), dtype=bool)
        chosen = cations[rng.choice(len(cations), dopants, replace=False)]
        cube[tuple(chosen.T)] = True
        w = np.ones((3, L, L, L))
        for axis in range(3):
            u, v = [k for k in range(3) if k != axis]
            pair = cube | np.roll(cube, 1, u)
            slow = pair | np.roll(pair, 1, v)
            w[axis][slow] = 1 / boost
        d = network_diffusivity(w)
        assert np.all(d <= w.mean(axis=(1, 2, 3)) + 1e-10)
        assert np.all(d < 1)
        values.append(d.mean())
        fractions.append(np.mean(w < 0.5))
    error = np.std(values, ddof=1) / np.sqrt(samples)
    return np.mean(values), error, np.mean(fractions)


light, heavy = fluorite(13), fluorite(51)
assert light[0] > ratio

# Sizes of other neglected effects
bound = flat.copy()
bound[3:5] = -0.05
residual = bloch_diffusivity(bound, raised, kT) / ratio
eps_r = 25.0
distance = np.sqrt(3) / 2 * a
coulomb = z * const.e / (4 * np.pi * const.epsilon_0 * eps_r * distance)
bound[3:5] = -coulomb
coulomb_factor = chain_formula(bound, raised, kT) / ratio
fast_prefactor = raised.copy()
fast_prefactor[3] -= kT * np.log(2)
prefactor_ratio = bloch_diffusivity(flat, fast_prefactor, kT)
film_field = 1e7
film_force = z * film_field * a / kT
nonlinear = np.sinh(film_force / 2) / (film_force / 2) - 1
tunnel = (const.h * nu / (const.k * T))**2 / 24
vacancy_fraction = 13 / len(cations) / 4

print(f"Site spacing a = {a*1e9:.2f} nm; period N = {N} sites")
print(f"Attempt frequency = {nu:.1e} Hz; vacancy charge = {z} e")
print(f"Host barrier = {Em:.2f} eV; saddle rise Delta = {Delta:.2f} eV")
print(f"T = {T:.0f} K; kT = {kT:.5f} eV")
print(f"exp(Delta/kT) = {boost:.2f}")
print(f"Host hop rate w0 = {w0:.3e} 1/s")
print(f"Slow hop rate = {w0/boost:.3e} 1/s")
print(f"D/D0 = mu/mu0, formula = {ratio:.4f}")
print(f"D/D0, density-wave eigenvalue = "
      f"{bloch_diffusivity(flat, raised, kT):.4f}")
print(f"D/D0, late mean-square slope = {late:.4f}")
print(f"Early mean-square slope / D0 = {early:.4f}")
print(f"Average-rate guess for D/D0 = {mean_rate:.4f}")
print(f"Host D0 = {D0*1e4:.3e} cm2/s")
print(f"Doped D = {D*1e4:.3e} cm2/s")
print(f"Host mobility = {mu0*1e4:.3e} cm2/Vs")
print(f"Doped mobility = {mu*1e4:.3e} cm2/Vs")
print(f"Occupancy beside raised saddle = {p_raised[3]:.4f}")
print(f"Equivalent trap: D/D0 = {D_trap:.4f}")
print(f"Equivalent trap: trap occupancy = {p_trap[3]:.4f}")
print(f"Delta that halves mobility = {Delta_half:.4f} eV")
print(f"D/D0 with saddle lowered by 0.40 eV = {D_lowered:.4f}")
print(f"Upper limit N/(N-1) = {N/(N-1):.4f}")
for temp in (673.0, 873.0, 1073.0):
    th = kB * temp
    r = N / (N - 1 + np.exp(Delta / th))
    x = excess_energy(th)
    print(f"{temp:.0f} K: D/D0 = {r:.4f}; excess energy = {x:.4f} eV; "
          f"apparent = {Em+x:.4f} eV")
print(f"3D network: {L**3} oxygen sites, {len(cations)} cations, 20 samples")
for count, data in ((13, light), (51, heavy)):
    print(f"3D, {count} dopants ({100*count/len(cations):.1f} % of cations): "
          f"slow hops {100*data[2]:.1f} %")
    print(f"   D/D0 = {data[0]:.3f}, standard error {data[1]:.3f}")
print(f"Extra factor, 0.05 eV binding on both flanking sites = {residual:.3f}")
print(f"Coulomb estimate: permittivity {eps_r:.0f}, "
      f"distance {distance*1e9:.3f} nm")
print(f"   attraction to charge -1 e = {coulomb:.3f} eV")
print(f"   extra factor in D on the chain = {coulomb_factor:.4f}")
print(f"D/D0 if slow-hop prefactor is doubled = {prefactor_ratio:.4f}")
print(f"Vacancy site fraction, 13 trivalent dopants = {vacancy_fraction:.4f}")
print(f"Film field = {film_field*1e-8:.2f} MV/cm; qEa/kT = {film_force:.4f}")
print(f"Field nonlinearity of drift = {100*nonlinear:.4f} %")
print(f"Leading tunnelling correction to a rate = {100*tunnel:.2f} %")
print("success")
```

Running it gives:

```
Site spacing a = 0.27 nm; period N = 10 sites
Attempt frequency = 5.0e+12 Hz; vacancy charge = 2 e
Host barrier = 0.50 eV; saddle rise Delta = 0.30 eV
T = 873 K; kT = 0.07523 eV
exp(Delta/kT) = 53.94
Host hop rate w0 = 6.494e+09 1/s
Slow hop rate = 1.204e+08 1/s
D/D0 = mu/mu0, formula = 0.1589
D/D0, density-wave eigenvalue = 0.1589
D/D0, late mean-square slope = 0.1589
Early mean-square slope / D0 = 0.9018
Average-rate guess for D/D0 = 0.9019
Host D0 = 4.734e-06 cm2/s
Doped D = 7.522e-07 cm2/s
Host mobility = 1.259e-04 cm2/Vs
Doped mobility = 2.000e-05 cm2/Vs
Occupancy beside raised saddle = 0.1000
Equivalent trap: D/D0 = 0.1589
Equivalent trap: trap occupancy = 0.8570
Delta that halves mobility = 0.1804 eV
D/D0 with saddle lowered by 0.40 eV = 1.1105
Upper limit N/(N-1) = 1.1111
673 K: D/D0 = 0.0539; excess energy = 0.2854 eV; apparent = 0.7854 eV
873 K: D/D0 = 0.1589; excess energy = 0.2571 eV; apparent = 0.7571 eV
1073 K: D/D0 = 0.2886; excess energy = 0.2221 eV; apparent = 0.7221 eV
3D network: 512 oxygen sites, 256 cations, 20 samples
3D, 13 dopants (5.1 % of cations): slow hops 9.9 %
   D/D0 = 0.822, standard error 0.001
3D, 51 dopants (19.9 % of cations): slow hops 36.1 %
   D/D0 = 0.422, standard error 0.003
Extra factor, 0.05 eV binding on both flanking sites = 0.841
Coulomb estimate: permittivity 25, distance 0.234 nm
   attraction to charge -1 e = 0.493 eV
   extra factor in D on the chain = 0.0071
D/D0 if slow-hop prefactor is doubled = 0.2780
Vacancy site fraction, 13 trivalent dopants = 0.0127
Film field = 0.10 MV/cm; qEa/kT = 0.0718
Field nonlinearity of drift = 0.0215 %
Leading tunnelling correction to a rate = 0.31 %
success
```
